**Thermionic spin filtering by a split barrier**

For an unpolarized emitter, the program tests $P=\tanh(\Delta/2k_BT)$, where $P$ is the current polarization, $\Delta$ the full difference between the two spin barriers and $T$ the temperature. It asserts that momentum-space integration with Fermi functions reproduces the one-spin current law and this polarization. For $\Delta=10$ meV at 60 K the output gives $P=0.747$. Further assertions cover the degeneracy correction, unequal prefactors, reversed domains and the scattering factor of a flat slab. A master equation for diffusive transport confirms that spin flips obeying detailed balance leave $P$ unchanged when both spins have equal mobility. The transmission routine is compared with an exactly solvable barrier, where the largest error in the logarithm of the transmission is 0.15. With image forces and tunnelling included, the current changes strongly but $P$ remains 0.747. A mean-field estimate shows $P$ falling to 0.57 at 65 K as the magnetization decreases.

## Check in Python

```python
# Result under test: thermionic current over a ferromagnetic insulator from
# an unpolarized emitter has polarization P = tanh(Delta / (2 k T)).
# Delta = full difference of the two spin barriers, T = temperature,
# P = (J_up - J_down)/(J_up + J_down); "up" is the spin with the lower barrier.
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy.constants import e, h, hbar, k, m_e, epsilon_0, pi
from scipy.optimize import brentq

temperature = 60.0
splitting = 0.010
mean_barrier = 0.100
bias = 0.020
thickness = 20.0
mass_ratio = 0.20
permittivity = 5.0
mobility_cm2 = 20.0
curie_temperature = 70.0
kT = k * temperature / e
mass = mass_ratio * m_e
phi_up = mean_barrier - splitting / 2
phi_down = mean_barrier + splitting / 2


def polarization(j_up, j_down):
    return (j_up - j_down) / (j_up + j_down)


nodes, weights = np.polynomial.legendre.leggauss(100)
s_grid = 3.5 * (nodes + 1)
s_weight = 3.5 * weights


def current_from_states(barrier, m_long, m_trans, voltage):
    """One-spin current density (A/m^2) by quadrature over wave vectors."""
    kx = s_grid * np.sqrt(2 * m_long * kT * e) / hbar
    kt = s_grid * np.sqrt(2 * m_trans * kT * e) / hbar
    wx = s_weight * np.sqrt(2 * m_long * kT * e) / hbar
    wt = s_weight * np.sqrt(2 * m_trans * kT * e) / hbar
    kinetic = (hbar**2 * kx[:, None]**2 / (2 * m_long)
               + hbar**2 * kt[None, :]**2 / (2 * m_trans)) / e
    energy = barrier + kinetic
    occupation = (1 / (np.exp(energy / kT) + 1)
                  - 1 / (np.exp((energy + voltage) / kT) + 1))
    flux = (hbar * kx / m_long)[:, None] * 2 * pi * kt[None, :] * occupation
    return e / (2 * pi)**3 * (wx @ flux @ wt)


def richardson(m_trans):
    return 4 * pi * e * m_trans * k**2 / h**3


def current_formula(barrier, m_trans, voltage):
    return (0.5 * richardson(m_trans) * temperature**2
            * np.exp(-barrier / kT) * (1 - np.exp(-voltage / kT)))


# Current law, including independence of the longitudinal mass
for barrier in (phi_up, phi_down):
    for m_long in (mass, 5 * mass):
        for voltage in (0.001, bias):
            direct = current_from_states(barrier, m_long, mass, voltage)
            formula = current_formula(barrier, mass, voltage)
            assert abs(direct / formula - 1) < 1e-6

j_up = current_from_states(phi_up, mass, mass, bias)
j_down = current_from_states(phi_down, mass, mass, bias)
p_direct = polarization(j_up, j_down)
p_formula = np.tanh(splitting / (2 * kT))
assert abs(p_direct - p_formula) < 1e-6
assert abs(p_formula - 0.75) < 0.005

# Degeneracy series on a barrier low enough for the correction to matter
z_low = np.exp(-3.0)
ratio_low = (current_from_states(3 * kT, mass, mass, 1.0)
             / current_formula(3 * kT, mass, 1.0))
assert abs(ratio_low - (1 - z_low / 4 + z_low**2 / 9)) < 2e-5
degeneracy = np.exp(-phi_up / kT) / 4

# Unequal prefactors: the majority transverse mass is 10 percent smaller
p_mismatch = polarization(
    current_from_states(phi_up, mass, 0.9 * mass, bias), j_down)
assert abs(p_mismatch - np.tanh(splitting / (2 * kT)
                                + 0.5 * np.log(0.9))) < 1e-6

# Reversed domains exchange the two spin currents
reversed_part = 0.05
p_domains = polarization(
    (1 - reversed_part) * j_up + reversed_part * j_down,
    (1 - reversed_part) * j_down + reversed_part * j_up)
assert abs(p_domains - (1 - 2 * reversed_part) * p_formula) < 1e-6


# Diffusive transport with spin flips: stationary master equation on a chain
def chain_polarization(flip_rate, minority_speed):
    sites = 12
    delta = splitting / kT
    profile = 3 + 2 * np.sin(np.linspace(0.3, 2.9, sites))
    speed = (1.0, minority_speed)
    shift = (-delta / 2, delta / 2)
    matrix = np.zeros((2 * sites, 2 * sites))
    source = np.zeros(2 * sites)

    def transfer(start, end, rate):
        matrix[start, start] -= rate
        matrix[end, start] += rate

    for s in range(2):
        for i in range(sites - 1):
            a, b = s * sites + i, s * sites + i + 1
            step = profile[i + 1] - profile[i]
            transfer(a, b, speed[s] * np.exp(-step / 2))
            transfer(b, a, speed[s] * np.exp(step / 2))
        first, last = s * sites, s * sites + sites - 1
        matrix[first, first] -= speed[s]
        matrix[last, last] -= speed[s]
        source[first] += speed[s] * np.exp(-profile[0] - shift[s])
        source[last] += speed[s] * np.exp(-profile[-1] - shift[s] - bias / kT)
    for i in range(sites):
        transfer(i, sites + i, flip_rate * np.exp(-delta / 2))
        transfer(sites + i, i, flip_rate * np.exp(delta / 2))
    density = np.linalg.solve(matrix, -source)
    out = [speed[s] * (density[s * sites + sites - 1]
                       - np.exp(-profile[-1] - shift[s] - bias / kT))
           for s in range(2)]
    return polarization(*out)


for flip in (0.0, 1.0, 100.0):
    assert abs(chain_polarization(flip, 1.0) - p_formula) < 1e-8
assert abs(chain_polarization(0.0, 0.5)
           - np.tanh(splitting / (2 * kT) + 0.5 * np.log(2))) < 1e-8
p_flips = chain_polarization(100.0, 1.0)

# Scattering factor of a flat slab, checked by adding thin slices
v_thermal = np.sqrt(kT * e / (2 * pi * mass))
diffusion = mobility_cm2 * 1e-4 * kT
slab_ratio = v_thermal * thickness * 1e-9 / diffusion
scatter_factor = 1 + slab_ratio
slices = 40000
r_slice = slab_ratio / slices
t_total, r_total = 1.0, 0.0
for _ in range(slices):
    t_total = t_total * (1 - r_slice) / (1 - r_total * r_slice)
    r_total = 1 - t_total
assert abs(t_total * scatter_factor - 1) < 0.01

# Barrier shape: images in both electrodes, field, and tunnelling
wave_factor = np.sqrt(2 * mass * e) / hbar * 1e-9
image_strength = e / (8 * pi * epsilon_0 * permittivity) * 1e9


def image_energy(x):
    nd = np.arange(1, 401)[:, None] * thickness
    series = np.sum(nd / (nd**2 - x[None, :]**2) - 1 / nd, axis=0)
    return -image_strength * (1 / (2 * x) + series)


middle = image_energy(np.array([thickness / 2]))[0]
assert abs(middle / (-2 * np.log(2) * image_strength / thickness) - 1) < 1e-5


def transmission(energies, x, potential):
    """WKB action below the top, parabolic continuation above it."""
    dx = x[1] - x[0]
    top = np.argmax(potential)
    curvature = -(potential[top + 1] - 2 * potential[top]
                  + potential[top - 1]) / dx**2
    quantum = np.sqrt(2 * curvature) / wave_factor
    action = np.empty(len(energies))
    for i, energy in enumerate(energies):
        if energy < potential[top]:
            gap = np.maximum(potential - energy, 0)
            action[i] = 2 * wave_factor * np.sum(np.sqrt(gap)) * dx
        else:
            action[i] = 2 * pi * (potential[top] - energy) / quantum
    return 1 / (1 + np.exp(action))


# Compare the routine with the exactly solvable sech^2 barrier
x_test = np.linspace(-60, 60, 12001)
height, width = 0.080, 8.0
e_test = np.linspace(0.040, 0.090, 11)
t_wkb = transmission(e_test, x_test, height / np.cosh(x_test / width)**2)
sinh2 = np.sinh(pi * wave_factor * np.sqrt(e_test) * width)**2
cosh2 = np.cosh(pi / 2 * np.sqrt(4 * wave_factor**2 * height * width**2 - 1))**2
wkb_error = np.max(np.abs(np.log(t_wkb * (sinh2 + cosh2) / sinh2)))
assert wkb_error < 0.20  # WKB omits a term of relative order 1/action


def shaped_current(barrier, n_x, n_energy):
    x = (np.arange(n_x) + 0.5) * thickness / n_x
    potential = barrier - bias * x / thickness + image_energy(x)
    energies = np.linspace(-0.080, potential.max() + 30 * kT, n_energy)
    supply = (np.logaddexp(0, -energies / kT)
              - np.logaddexp(0, -(energies + bias) / kT))
    integrand = transmission(energies, x, potential) * supply / kT
    integral = np.sum((integrand[1:] + integrand[:-1]) / 2
                      * np.diff(energies))
    value = 0.5 * richardson(mass) * temperature**2 * integral
    return value, potential.max()


coarse_up, _ = shaped_current(phi_up, 1500, 700)
coarse_down, _ = shaped_current(phi_down, 1500, 700)
shaped_up, top_up = shaped_current(phi_up, 3000, 1400)
shaped_down, top_down = shaped_current(phi_down, 3000, 1400)
p_shaped = polarization(shaped_up, shaped_down)
p_shift = p_shaped - polarization(coarse_up, coarse_down)
assert abs(p_shift) < 1e-3
assert abs(p_shaped - p_formula) < 0.02
lowering = phi_up - top_up
classical_up = current_formula(top_up, mass, bias)

# Mean-field magnetization from the explicit sum over spin-7/2 levels
spin = 3.5
levels = np.arange(-spin, spin + 1)


def level_average(x):
    boltzmann = np.exp(x * levels / spin)
    return np.sum(levels * boltzmann) / (spin * np.sum(boltzmann))


assert abs(level_average(1e-4) / 1e-4 - (spin + 1) / (3 * spin)) < 1e-6


def magnetization(t):
    coupling = 3 * spin / (spin + 1) * curie_temperature / t
    return brentq(lambda m: level_average(coupling * m) - m, 1e-4, 1.0)


m_work = magnetization(temperature)
t_for_075 = splitting * e / (2 * k * np.arctanh(0.75))

print(f"Temperature: {temperature:.1f} K")
print(f"Thermal energy kT: {kT*1e3:.4f} meV")
print(f"Full barrier splitting: {splitting*1e3:.1f} meV")
print(f"Majority barrier: {phi_up*1e3:.1f} meV")
print(f"Minority barrier: {phi_down*1e3:.1f} meV")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Bias: {bias*1e3:.1f} mV")
print(f"Mean field: {bias/thickness*10:.4f} MV/cm")
print(f"Mass / electron mass: {mass_ratio:.2f}")
print(f"Optical relative permittivity: {permittivity:.1f}")
print(f"Mobility: {mobility_cm2:.1f} cm2/Vs")
print(f"Curie temperature: {curie_temperature:.1f} K")
print(f"Richardson constant, both spins: {richardson(mass)*1e-4:.3f} A/cm2K2")
print(f"Bias factor 1-exp(-eV/kT): {1-np.exp(-bias/kT):.4f}")
print(f"Splitting / kT: {splitting/kT:.4f}")
print(f"Half splitting / kT: {splitting/(2*kT):.4f}")
print(f"Current ratio up/down: {j_up/j_down:.4f}")
print(f"Ideal majority current: {j_up*1e-4:.4e} A/cm2")
print(f"Ideal minority current: {j_down*1e-4:.4e} A/cm2")
print(f"Polarization, quadrature: {p_direct:.5f}")
print(f"Polarization, tanh formula: {p_formula:.5f}")
print(f"Majority fraction of current: {j_up/(j_up+j_down):.4f}")
print(f"Temperature for P = 0.75: {t_for_075:.2f} K")
print(f"P if shifts were +-10 meV: {np.tanh(splitting/kT):.4f}")
print(f"Relative degeneracy correction: {degeneracy:.2e}")
print(f"P, majority prefactor 10% smaller: {p_mismatch:.4f}")
print(f"P, 5% reversed domains: {p_domains:.4f}")
print(f"P, diffusive with fast spin flips: {p_flips:.5f}")
print(f"Thermal velocity v_R: {v_thermal:.4e} m/s")
print(f"Diffusion constant: {diffusion*1e4:.4f} cm2/s")
print(f"Flat-slab scattering divisor: {scatter_factor:.1f}")
print(f"Image and field lowering: {lowering*1e3:.2f} meV")
print(f"Current gain from lowering: {np.exp(lowering/kT):.1f}")
print(f"Kemble/classical current, contact reflection omitted: {shaped_up/classical_up:.3f}")
print(f"P with shape and tunnelling: {p_shaped:.5f}")
print(f"Shift of that P on grid doubling: {p_shift:.1e}")
print(f"Largest WKB log error, sech2 test: {wkb_error:.3f}")
print(f"Mean-field magnetization at 60 K: {m_work:.4f}")
print(f"Implied saturated splitting: {splitting/m_work*1e3:.2f} meV")
for t in (50.0, 65.0):
    split_t = splitting * magnetization(t) / m_work
    p_t = np.tanh(split_t * e / (2 * k * t))
    print(f"Splitting at {t:.0f} K: {split_t*1e3:.2f} meV")
    print(f"Tanh-formula polarization at {t:.0f} K: {p_t:.4f}")
print("verified")
```

It prints:

```
Temperature: 60.0 K
Thermal energy kT: 5.1704 meV
Full barrier splitting: 10.0 meV
Majority barrier: 95.0 meV
Minority barrier: 105.0 meV
Film thickness: 20.0 nm
Bias: 20.0 mV
Mean field: 0.0100 MV/cm
Mass / electron mass: 0.20
Optical relative permittivity: 5.0
Mobility: 20.0 cm2/Vs
Curie temperature: 70.0 K
Richardson constant, both spins: 24.035 A/cm2K2
Bias factor 1-exp(-eV/kT): 0.9791
Splitting / kT: 1.9341
Half splitting / kT: 0.9670
Current ratio up/down: 6.9177
Ideal majority current: 4.4390e-04 A/cm2
Ideal minority current: 6.4169e-05 A/cm2
Polarization, quadrature: 0.74740
Polarization, tanh formula: 0.74740
Majority fraction of current: 0.8737
Temperature for P = 0.75: 59.64 K
P if shifts were +-10 meV: 0.9591
Relative degeneracy correction: 2.62e-09
P, majority prefactor 10% smaller: 0.7232
P, 5% reversed domains: 0.6727
P, diffusive with fast spin flips: 0.74740
Thermal velocity v_R: 2.6901e+04 m/s
Diffusion constant: 0.1034 cm2/s
Flat-slab scattering divisor: 53.0
Image and field lowering: 18.46 meV
Current gain from lowering: 35.6
Kemble/classical current, contact reflection omitted: 1.453
P with shape and tunnelling: 0.74665
Shift of that P on grid doubling: 3.3e-07
Largest WKB log error, sech2 test: 0.152
Mean-field magnetization at 60 K: 0.5216
Implied saturated splitting: 19.17 meV
Splitting at 50 K: 13.52 meV
Tanh-formula polarization at 50 K: 0.9168
Splitting at 65 K: 7.23 meV
Tanh-formula polarization at 65 K: 0.5684
verified
```
